# Dividing Counting Time Between Gross and Background Measurements: test program

```python
"""
Result under test: for independent Poisson counts with gross rate g and
background rate b, the net rate N_g/t_g - N_b/t_b has least variance at fixed
t_g + t_b = T when t_g/t_b = sqrt(g/b); the least variance is
(sqrt(g) + sqrt(b))**2 / T.
Symbols: g, b = true rates (counts/s); t_g, t_b = live times (s);
f = t_g/T = share of the time given to the gross run.
Example: fluorescence thickness of a thin hafnium oxide film (rough values).
"""
import numpy as np
from scipy.optimize import minimize_scalar
from scipy.stats import poisson

rng = np.random.default_rng(12345)


def best_share(g, b):
    return np.sqrt(g) / (np.sqrt(g) + np.sqrt(b))


def least_variance(g, b, total):
    return (np.sqrt(g) + np.sqrt(b))**2 / total


def variance_formula(g, b, total, f):
    return g / (f * total) + b / ((1 - f) * total)


def moments_by_sum(g, b, total, f):
    """Mean and variance of the net rate from the joint distribution."""
    counts = np.arange(400)
    t_g, t_b = f * total, (1 - f) * total
    weight = np.outer(poisson.pmf(counts, g * t_g),
                      poisson.pmf(counts, b * t_b))
    net = counts[:, None] / t_g - counts[None, :] / t_b
    mean = np.sum(weight * net)
    return mean, np.sum(weight * (net - mean)**2)


# Explicit sums against the derived formulas, for three pairs of rates
worst_share_error = 0.0
for g, b, total in [(4.0, 1.0, 30.0), (9.0, 5.0, 20.0), (2.3, 2.0, 15.0)]:
    found = minimize_scalar(lambda f: moments_by_sum(g, b, total, f)[1],
                            bounds=(0.05, 0.95), method="bounded",
                            options={"xatol": 1e-8})
    f_best = best_share(g, b)
    v_best = least_variance(g, b, total)
    worst_share_error = max(worst_share_error, abs(found.x - f_best))
    assert abs(found.x - f_best) < 1e-4
    assert abs(found.fun / v_best - 1) < 1e-8
    for f in (0.2, 0.5, 0.8):
        mean, var = moments_by_sum(g, b, total, f)
        assert abs(mean - (g - b)) < 1e-8
        assert abs(var / variance_formula(g, b, total, f) - 1) < 1e-8
        penalty = 1 + (f - f_best)**2 / (f * (1 - f))
        assert abs(var / v_best - penalty) < 1e-8
    for f in (0.5, g / (g + b)):   # equal times; times proportional to rates
        var = moments_by_sum(g, b, total, f)[1]
        assert abs(var - 2 * (g + b) / total) < 1e-8


# Event-by-event detector: counts in fixed live time stay Poisson
def run_detector(rate, dead, live_target, window_share):
    now = live = dead_until = 0.0
    in_window = 0
    while True:
        gaps = rng.exponential(1 / rate, 64)
        marks = rng.random(64) < window_share
        for gap, mark in zip(gaps.tolist(), marks.tolist()):
            arrival = now + gap
            live_start = max(now, dead_until)
            gained = max(0.0, arrival - live_start)
            if live + gained >= live_target:
                return in_window, live_start + live_target - live
            live += gained
            if arrival >= dead_until:
                in_window += mark
                dead_until = arrival + dead
            now = arrival


runs = 20000
sim = np.array([run_detector(1.0, 0.3, 20.0, 0.4) for _ in range(runs)])
window_mean, real_mean = sim.mean(axis=0)
window_var = sim[:, 0].var(ddof=1)
# tolerances are about five standard errors of the simulation
assert abs(window_mean - 8.0) < 5 * np.sqrt(8.0 / runs)
assert abs(window_var - 8.0) < 5 * np.sqrt((2 * 64.0 + 8.0) / runs)
assert abs(real_mean - 20.0 * 1.3) < 5 * 0.3 * np.sqrt(20.0 / runs)


# Optimum when one second of live time costs c_g or c_b seconds of real time
def ratio_with_cost(g, b, c_g, c_b):
    return np.sqrt(g * c_b / (b * c_g))


g, b, c_g, c_b, real_total = 7.0, 2.0, 1.6, 1.1, 50.0
found = minimize_scalar(
    lambda t: g / t + b * c_b / (real_total - c_g * t),
    bounds=(1.0, 30.0), method="bounded", options={"xatol": 1e-9})
ratio_found = found.x * c_b / (real_total - c_g * found.x)
assert abs(ratio_found - ratio_with_cost(g, b, c_g, c_b)) < 1e-4

# Worked example: rough instrument values
thickness = 2.0          # nm
sensitivity = 150.0      # counts/s per nm
b = 100.0                # counts/s
total = 300.0            # s of live time
s = sensitivity * thickness
g = s + b
f_best = best_share(g, b)
t_g, t_b = f_best * total, (1 - f_best) * total
v_best = least_variance(g, b, total)
sd_best = np.sqrt(v_best)
v_equal = variance_formula(g, b, total, 0.5)

draws = 400000
for f, expected in ((f_best, v_best), (0.5, v_equal)):
    sample = (rng.poisson(g * f * total, draws) / (f * total)
              - rng.poisson(b * (1 - f) * total, draws) / ((1 - f) * total))
    assert abs(sample.std() / np.sqrt(expected) - 1) < 0.006
    if f == f_best:
        sd_simulated = sample.std()

# Split chosen from a short pilot: sum over nonzero pilot counts only
# (a zero count in one position would leave that run no time); the chance
# of a zero count is negligible at these rates
pilot = 1.0              # s in each position
n_g = np.arange(1, 801)[:, None]
n_b = np.arange(1, 401)[None, :]
prob = poisson.pmf(n_g, g * pilot) * poisson.pmf(n_b, b * pilot)
assert abs(prob.sum() - 1) < 1e-9
f_pilot = best_share(n_g, n_b)
pilot_excess = np.sum(
    prob * (variance_formula(g, b, total, f_pilot) / v_best - 1))
pilot_estimate = f_best * (1 - f_best) * (1 / (g * pilot)
                                          + 1 / (b * pilot)) / 4
# leading-order estimate: corrections of a few per cent at these counts
assert abs(pilot_excess / pilot_estimate - 1) < 0.05

# Effects left out of the model, as thickness errors
slope_error = 0.01
blank_mismatch = 0.01
tube_drift = 0.002
dead_us = 1.0
detector_rate = 5.0e4    # all photons on the blank, counts/s
attenuation = 2.0e-4     # per nm, taken equal for entry and exit
angle = 45.0             # degrees from the surface, entry and exit
exchange = 20.0          # s
cost_b = 1 + detector_rate * dead_us * 1e-6
cost_g = 1 + (detector_rate + s) * dead_us * 1e-6
err_slope = slope_error * thickness
err_dead = abs(g / cost_g - b / cost_b - s) / sensitivity
err_blank = blank_mismatch * b / sensitivity
err_drift = tube_drift * g / sensitivity
depth = 2 * attenuation * thickness / np.sin(np.radians(angle))
err_absorb = thickness * (1 + np.expm1(-depth) / depth)
real_time = t_g * cost_g + t_b * cost_b
sd_exchange = np.sqrt(least_variance(g, b, total - exchange))

print(f"largest error of optimal share in tests: {worst_share_error:.1e}")
print(f"film thickness: {thickness:.1f} nm")
print(f"sensitivity: {sensitivity:.0f} counts/s per nm")
print(f"net rate s: {s:.0f} counts/s")
print(f"background rate b: {b:.0f} counts/s")
print(f"gross rate g: {g:.0f} counts/s")
print(f"total live time T: {total:.0f} s")
print(f"optimal ratio t_g/t_b: {t_g / t_b:.3f}")
print(f"optimal gross time: {t_g:.1f} s")
print(f"optimal background time: {t_b:.1f} s")
print(f"least variance: {v_best:.3f} (counts/s)^2")
print(f"least standard deviation: {sd_best:.3f} counts/s")
print(f"same, from random counts: {sd_simulated:.3f} counts/s")
print(f"thickness standard deviation: {sd_best / sensitivity:.4f} nm")
print(f"relative standard deviation: {100 * sd_best / s:.2f} %")
for f in (0.5, 0.6, 0.7, 0.8, 0.9):
    ratio = variance_formula(g, b, total, f) / v_best
    print(f"gross share {f:.1f}: variance/least = {ratio:.4f}")
print(f"equal times, variance: {v_equal:.3f} (counts/s)^2")
print(f"equal times, sd: {np.sqrt(v_equal):.3f} counts/s")
print(f"equal times, T for same sd: {total * v_equal / v_best:.1f} s")
print(f"pilot length in each position: {pilot:.0f} s")
print(f"pilot excess variance, nonzero counts: {100 * pilot_excess:.3f} %")
print(f"pilot excess variance, estimate: {100 * pilot_estimate:.3f} %")
print(f"assumed slope error: {100 * slope_error:.1f} %")
print(f"thickness error from slope: {err_slope:.4f} nm")
print(f"assumed dead time: {dead_us:.1f} microseconds")
print(f"assumed total detector rate: {detector_rate:.0f} counts/s")
print(f"thickness error, dead time ignored: {err_dead:.4f} nm")
print(f"real time for the live time T: {real_time:.1f} s")
print(f"t_g/t_b at fixed real time: "
      f"{ratio_with_cost(g, b, cost_g, cost_b):.5f}")
print(f"assumed blank mismatch: {100 * blank_mismatch:.1f} %")
print(f"thickness error from blank: {err_blank:.4f} nm")
print(f"assumed tube drift between runs: {100 * tube_drift:.1f} %")
print(f"thickness error from drift: {err_drift:.4f} nm")
print(f"assumed attenuation each way: {attenuation:.1e} per nm")
print(f"assumed angle from surface: {angle:.0f} degrees")
print(f"thickness error, self-absorption: {err_absorb:.4f} nm")
print(f"assumed wafer exchange time: {exchange:.0f} s")
print(f"sd if exchange is taken from T: {sd_exchange:.3f} counts/s")
print("tests ok")
```

Printed output:

```
largest error of optimal share in tests: 1.5e-09
film thickness: 2.0 nm
sensitivity: 150 counts/s per nm
net rate s: 300 counts/s
background rate b: 100 counts/s
gross rate g: 400 counts/s
total live time T: 300 s
optimal ratio t_g/t_b: 2.000
optimal gross time: 200.0 s
optimal background time: 100.0 s
least variance: 3.000 (counts/s)^2
least standard deviation: 1.732 counts/s
same, from random counts: 1.730 counts/s
thickness standard deviation: 0.0115 nm
relative standard deviation: 0.58 %
gross share 0.5: variance/least = 1.1111
gross share 0.6: variance/least = 1.0185
gross share 0.7: variance/least = 1.0053
gross share 0.8: variance/least = 1.1111
gross share 0.9: variance/least = 1.6049
equal times, variance: 3.333 (counts/s)^2
equal times, sd: 1.826 counts/s
equal times, T for same sd: 333.3 s
pilot length in each position: 1 s
pilot excess variance, nonzero counts: 0.070 %
pilot excess variance, estimate: 0.069 %
assumed slope error: 1.0 %
thickness error from slope: 0.0200 nm
assumed dead time: 1.0 microseconds
assumed total detector rate: 50000 counts/s
thickness error, dead time ignored: 0.0960 nm
real time for the live time T: 315.1 s
t_g/t_b at fixed real time: 1.99971
assumed blank mismatch: 1.0 %
thickness error from blank: 0.0067 nm
assumed tube drift between runs: 0.2 %
thickness error from drift: 0.0053 nm
assumed attenuation each way: 2.0e-04 per nm
assumed angle from surface: 45 degrees
thickness error, self-absorption: 0.0011 nm
assumed wafer exchange time: 20 s
sd if exchange is taken from T: 1.793 counts/s
tests ok
```
